# Interpolating polar-crystal phonons with an anisotropic dipole term

## Two ions and one electric field

Take an insulating crystal with two ions per cell of volume $\Omega$. Let the sublattices move against each other by $w$ along a principal axis of the dielectric tensor. The Born charges are $\pm Z$ in units of $e$, and $\varepsilon$ is the relative dielectric constant along that axis with the ions clamped. The polarization is

$$P=\frac{eZw}{\Omega}+\epsilon_0(\varepsilon-1)E .$$

Let $w$ vary as a long wave. Without retardation $E$ is a gradient, so it points along $\mathbf q$. If $w\perp\mathbf q$, no charge accumulates and $E=0$. If $w\parallel\mathbf q$, the absence of free charge requires $\epsilon_0E+P=0$, hence $E=-eZw/(\epsilon_0\varepsilon\Omega)$. The force $eZE$ on the positive ion adds to the restoring force. With $k_C=e^2/4\pi\epsilon_0$ and reduced mass $\mu$,

$$\omega_L^2=\omega_T^2+\frac{4\pi k_CZ^2}{\Omega\varepsilon\mu}.$$

The second term does not contain $|\mathbf q|$. However long the wave, the frequency depends on its direction.

The example used below is a tetragonal crystal with $a=0.40$ nm and $c=0.44$ nm. The cation (200 u) sits at the cell corner and the anion (130 u) at the cell centre. Along $x$ it has $Z=2.0485$ and $\varepsilon=4.6551$. The added force constant is

$$\frac{4\pi(1.43997)(2.0485)^2}{(0.0704)(4.6551)}\approx 232\ \text{eV/nm}^2 .$$

Division by $\mu=78.8$ u and multiplication by $\hbar^2$ give $123\ \text{meV}^2$. The zero-field mode at 12.999 meV therefore rises to $\sqrt{169.0+122.9}\approx17.09$ meV, or 4.13 THz.

Ordinary Fourier interpolation uses a finite sum of plane waves, which is continuous at $\mathbf q=0$ and cannot contain this jump. The dipole correction derived below removes the jump before interpolation and puts it back afterwards.

## The general limit at the zone centre

Let $\kappa$ label ions at $\boldsymbol\tau_\kappa$ and $\mathbf R$ label cells. The force-constant matrix is

$$C_{\kappa\kappa'}(\mathbf q)=\sum_{\mathbf R}\Phi_{\kappa\kappa'}(\mathbf R)e^{i\mathbf q\cdot\mathbf d},\qquad \mathbf d=\mathbf R+\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa ,$$

and force equals $-C$ times displacement. In $Z_{\kappa,\alpha\beta}$ the first index is the polarization direction and the second the displacement direction. The order matters, because $Z_\kappa$ need not be symmetric.

For a general displacement pattern,

$$P_\alpha=\frac e\Omega\sum_{\kappa\beta}Z_{\kappa,\alpha\beta}u_{\kappa\beta}+\epsilon_0\sum_\beta(\varepsilon_{\alpha\beta}-\delta_{\alpha\beta})E_\beta .$$

Write $\mathbf E=\hat{\mathbf q}E_L$ and impose $\mathbf q\cdot(\epsilon_0\mathbf E+\mathbf P)=0$:

$$E_L=-\frac{e}{\epsilon_0\Omega}\,\frac{\sum_{\kappa'}\hat{\mathbf q}\cdot Z_{\kappa'}\mathbf u_{\kappa'}}{\hat{\mathbf q}\cdot\varepsilon\hat{\mathbf q}} .$$

The force on ion $\kappa$ along $\alpha$ is $eE_L(\hat{\mathbf q}\cdot Z_\kappa)_\alpha$. The same $Z$ appears because polarization and force are derivatives of one energy function of field and displacement, so their mixed second derivatives agree. Reading off minus the coefficient of $\mathbf u_{\kappa'}$ gives

$$C^{\rm NA}_{\kappa\alpha,\kappa'\beta}=\frac{4\pi k_C}{\Omega}\frac{(\mathbf q\cdot Z_\kappa)_\alpha(\mathbf q\cdot Z_{\kappa'})_\beta}{\mathbf q\cdot\varepsilon\mathbf q}.\tag{1}$$

A calculation made at $\mathbf q=0$ with periodic potentials has zero macroscopic field and omits (1). This holds for linear response and for displaced atoms in a supercell.

Equation (1) also shows why the charges must obey $\sum_\kappa Z_\kappa=0$. A rigid translation $\mathbf u$ would otherwise feel a force proportional to $\hat{\mathbf q}\cdot(\sum_\kappa Z_\kappa)\mathbf u$, and an acoustic mode would keep a finite frequency at $\Gamma$. If numerical noise leaves a small sum, it should be removed, for instance by subtracting an equal share from each ion.

## A dipole matrix with the same limit

Equation (1) is not periodic in reciprocal space, so it cannot serve at all $\mathbf q$. A lattice of point dipoles in the medium $\varepsilon$ gives a periodic extension.

The potential of a unit charge has the Fourier transform $4\pi/(\mathbf K\cdot\varepsilon\mathbf K)$. Substituting $\mathbf K'=\varepsilon^{1/2}\mathbf K$ and $\mathbf r'=\varepsilon^{-1/2}\mathbf r$ turns the inverse transform into the isotropic one, with Jacobian $(\det\varepsilon)^{-1/2}$:

$$\phi(\mathbf r)=\frac{1}{\sqrt{\det\varepsilon}\,D},\qquad D^2=\mathbf r\cdot\varepsilon^{-1}\mathbf r .$$

Two dipoles have energy $-k_C\,\mathbf p_1\cdot(\nabla\nabla\phi)\,\mathbf p_2$; the minus sign arises because $\nabla_1=-\nabla_2$ on a function of the separation. Set $\boldsymbol\Delta=\varepsilon^{-1}\mathbf r$, so that $\partial_\alpha D=\Delta_\alpha/D$. Then

$$T_{\alpha\beta}=-\partial_\alpha\partial_\beta\phi=\frac{1}{\sqrt{\det\varepsilon}}\left[\frac{(\varepsilon^{-1})_{\alpha\beta}}{D^3}-\frac{3\Delta_\alpha\Delta_\beta}{D^5}\right].$$

Inserting $\mathbf p_\kappa=Z_\kappa\mathbf u_\kappa$ gives the dipole matrix

$$C^{\rm DD}_{\kappa\kappa'}(\mathbf q)=k_C\,Z_\kappa^{T}\,T_{\kappa\kappa'}(\mathbf q)\,Z_{\kappa'},\tag{2}$$

where $T_{\kappa\kappa'}(\mathbf q)$ is the sum of $T(\mathbf d)e^{i\mathbf q\cdot\mathbf d}$ over $\mathbf d\ne0$.

This sum falls off too slowly to be taken directly. The Ewald method writes $1/D=\mathrm{erf}(\Lambda D)/D+\mathrm{erfc}(\Lambda D)/D$. The first part is the potential of a Gaussian charge, so its transform carries an extra factor $e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}$. It is smooth and is summed in reciprocal space. For $f(\mathbf r)=\int d^3K\,\hat f(\mathbf K)e^{i\mathbf K\cdot\mathbf r}/(2\pi)^3$, the sum over $\mathbf R$ of $e^{i(\mathbf K+\mathbf q)\cdot\mathbf R}$ selects $\mathbf K=\mathbf G'-\mathbf q$. Renaming $\mathbf G'=-\mathbf G$ and using that $\hat f$ is even,

$$\sum_{\mathbf R}f(\mathbf d)e^{i\mathbf q\cdot\mathbf d}=\frac1\Omega\sum_{\mathbf G}\hat f(\mathbf q+\mathbf G)e^{-i\mathbf G\cdot(\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa)} .$$

Two derivatives with the minus sign multiply the transform by $K_\alpha K_\beta$. With $\mathbf K=\mathbf q+\mathbf G$ the reciprocal part is

$$\frac{4\pi}{\Omega}\sum_{\mathbf G}\frac{K_\alpha K_\beta}{\mathbf K\cdot\varepsilon\mathbf K}\,e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}\,e^{-i\mathbf G\cdot(\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa)} .\tag{3}$$

The second part is summed over $\mathbf d\neq0$. With $g=\mathrm{erfc}(\Lambda D)/D$, each term is $e^{i\mathbf q\cdot\mathbf d}$ times

$$-\frac{1}{\sqrt{\det\varepsilon}}\left[g''\frac{\Delta_\alpha\Delta_\beta}{D^2}+g'\left(\frac{(\varepsilon^{-1})_{\alpha\beta}}{D}-\frac{\Delta_\alpha\Delta_\beta}{D^3}\right)\right].$$

For $\kappa=\kappa'$, (3) also contains an ion acting on itself. Near the origin $\mathrm{erf}(\Lambda D)/D=(2\Lambda/\sqrt\pi)(1-\Lambda^2D^2/3+\dots)$, and $\partial_\alpha\partial_\beta D^2=2(\varepsilon^{-1})_{\alpha\beta}$. The spurious term, to be subtracted, is $4\Lambda^3\varepsilon^{-1}/(3\sqrt{\pi\det\varepsilon})$.

As $\mathbf q\to0$, the $\mathbf G=0$ term of (3) becomes $(4\pi/\Omega)\,q_\alpha q_\beta/(\mathbf q\cdot\varepsilon\mathbf q)$. Every other term is smooth in $\mathbf q$, and the sums converge like Gaussians. Inserted in (2), this term reproduces (1), so $C-C^{\rm DD}$ is continuous at $\Gamma$. At $\mathbf q=0$ itself the $\mathbf G=0$ term must be left out, to match the zero-field input.

The parameter $\Lambda$ is numerical, not physical. For a skew test crystal, two values 20 % apart changed $T$ by at most $6\times10^{-15}$ of its largest element. A direct lattice sum with a smooth cutoff agreed to $5\times10^{-6}$ of that element. If phonons change with $\Lambda$, a sum has been cut too early or the two parts do not match.

## Interpolating the remainder

Let $F(\mathbf d)$ be the real-space constants of $C-C^{\rm DD}$. Multiply the grid values by $e^{-i\mathbf q\cdot(\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa)}$, which makes them periodic in $\mathbf q$, and transform back on an $N\times N\times N$ grid. The average of $e^{i\mathbf q\cdot(\mathbf R'-\mathbf R)}$ over the grid is one if $\mathbf R'-\mathbf R$ is $N$ times a lattice vector $\mathbf L$, and zero otherwise. The grid therefore yields

$$F_N(\mathbf d)=\sum_{\mathbf L}F(\mathbf d+N\mathbf L).$$

It cannot tell which image a force constant came from. The sensible choice is the shortest $\mathbf d$. If $m$ images tie, each enters the sum below with weight $1/m$. The restored matrix is

$$C(\mathbf q)\approx C^{\rm DD}(\mathbf q)+\sum_{\mathbf d\ \rm nearest}F_N(\mathbf d)e^{i\mathbf q\cdot\mathbf d}.\tag{4}$$

A constant whose true position is the unique nearest image is treated correctly. Any other gets a wrong phase factor, and two phase factors differ by at most 2. Hence

$$|\text{error in }C|\le2\sum_{\mathbf d\ \text{not uniquely nearest}}|F(\mathbf d)| .\tag{5}$$

At grid points $e^{i\mathbf q\cdot N\mathbf L}=1$ and the error vanishes. Agreement there says nothing about the interpolation; convergence has to be judged between grid points.

Some programs add an on-site term to $C^{\rm DD}$ so that it obeys the acoustic sum rule by itself. This term is independent of $\mathbf q$, so its only real-space coefficient sits at $\mathbf d=0$, where interpolation is faultless. It cancels between subtraction and restoration, and the phonons do not depend on that choice.

## What the remainder still contains

In three dimensions, a non-analytic term that scales as $|\mathbf q|^n$ gives a tail $d^{-3-n}$. Equation (1) has $n=0$ and gives the dipole tail $d^{-3}$, for which the sum in (5) diverges logarithmically. Subtraction removes it, but the remainder is not strictly short ranged.

A displaced ion also carries a dynamical quadrupole, which adds a term of second order in $\mathbf q$ to $\mathbf q\cdot Z_\kappa$. Its product with the dipole term, divided by $\mathbf q\cdot\varepsilon\mathbf q$, has $n=1$ and a tail $d^{-4}$. The volume integral of $d^{-4}$ beyond a distance proportional to $N$ falls as $1/N$, so for large $N$ the bound (5) does too. If every ion sits at an inversion centre, $C(-\mathbf q)=C(\mathbf q)$ and odd orders vanish. The next tail is $d^{-5}$, and for large $N$ the bound falls as $1/N^2$. On small grids, constants of shorter range can hide both laws.

In piezoelectric crystals, quadrupoles also affect the long-wave acoustic modes. For a rigid translation the dipole terms cancel through $\sum_\kappa Z_\kappa=0$, while the quadrupole terms need not. Their mutual interaction scales as $q^4/q^2=q^2$, the order of the acoustic force constant itself. Quadrupoles are not the only source of error here. Even with inversion centres, interpolation can leave an error of order $q^2$ in $C$, so on a fixed grid the relative error in $\omega^2$ need not vanish as $\mathbf q\to0$. If sound velocities matter, they should be checked on finer grids or against a direct calculation, and in a piezoelectric crystal a quadrupole term should be considered.

## A crystal whose answer is known

The example is a polarizable-ion model, so its matrix can be computed at any $\mathbf q$ without interpolation. The ions carry charges $Q=\pm1$ and induced dipoles $\mathbf p$. The polarizability volumes $\alpha$ are 0.002 nm³ for the cation, and 0.007 nm³ (in plane) and 0.005 nm³ (along $z$) for the anion. Nearest neighbours are joined by springs of 100 eV/nm² along the bond and 40 eV/nm² across it.

Let $T^0$ be the dipole sum in vacuum, $S$ the spring matrix, and $W$ the on-site matrix with blocks $\sum_{\kappa'}T^0_{\kappa\kappa'}(0)Q_{\kappa'}$, which makes rigid translations force-free. With $M=T^0+\alpha^{-1}$ and $B=T^0Q-W$, the energy is

$$U=\tfrac12u^\dagger\left[S+k_C(QT^0Q-QW)\right]u+k_C\left[\tfrac12p^\dagger Mp+\mathrm{Re}\,p^\dagger Bu\right].$$

Static dipoles are left out. They vanish when every ion sits at an inversion centre, as in the tetragonal crystal. For the less symmetric crystals used in two of the tests, the same quadratic form simply defines the model.

The electrons minimize $U$: $Mp+Bu=0$, so $p=-M^{-1}Bu$. Insertion gives

$$C=S+k_C\left(QT^0Q-QW-B^\dagger M^{-1}B\right).$$

At $\mathbf q=0$, a field $E$ in units of $e/4\pi\epsilon_0$ changes the condition to $Mp+Bu=E$. Summing the dipoles of the cell gives

$$Z_\kappa=Q_\kappa-\sum_{\kappa'}(M^{-1}B)_{\kappa'\kappa},\qquad \varepsilon=1+\frac{4\pi}{\Omega}\sum_{\kappa\kappa'}(M^{-1})_{\kappa\kappa'} .$$

The results are $Z_{xx}=2.05$, $Z_{zz}=1.88$ for the cation, and $\varepsilon_{xx}=4.66$, $\varepsilon_{zz}=3.07$. These quantities follow from the model and are not fitted to its phonons.

Continuity at $\Gamma$ was tested on the skew crystal, whose Born charges are not symmetric. Between $\mathbf q=0$ and $|\mathbf q|=0.002$ nm⁻¹ in four directions, the real part of $C$ changed by up to 271 eV/nm², and that of the remainder by at most $5\times10^{-5}$ eV/nm².

Now follow one element of the tetragonal crystal from a $4\times4\times4$ grid to $\mathbf q=(1/8,0,0)$, in reciprocal-lattice units, halfway between grid points. For cation $x$ and anion $x$, (4) gives

$$-174.008-331.486=-505.494\ \text{eV/nm}^2,$$

against the direct value $-505.24$, a relative difference of 0.05 %. The highest phonon is 16.81 meV both directly and by interpolation. Without the dipole term it is 14.33 meV. The largest deviation with the dipole term is in the third mode, 3.695 instead of 3.709 meV.

The worst error in any mode over 54 off-grid points was:

| Treatment | Grid | Error (meV) |
|---|---|---|
| full $\varepsilon$ | $2^3$ | 0.63 |
| full $\varepsilon$ | $4^3$ | 0.18 |
| full $\varepsilon$ | $6^3$ | 0.04 |
| mean $\varepsilon$ | $4^3$ | 1.10 |
| no dipole term | $4^3$ | 4.70 |
| no dipole term | $6^3$ | 4.35 |

These are maxima over the chosen points, not over the whole zone. A regular mesh of about 1700 points in one octant of the zone, faces included, gives 0.91, 0.36 and 0.10 meV for the three full-$\varepsilon$ rows, larger by factors of 1.4 to 2.4. Three grids do not establish a power law. Without the dipole term, refinement hardly lowers the worst error, because some test points lie close to $\Gamma$. On the $4^3$ grid the worst error matches that at 0.05 of a reciprocal vector along $z$, where the highest mode is 12.97 instead of 17.67 meV.

Moving the anion by 0.02 nm along $z$ removes the inversion centres. The imaginary part of the remainder then acquires a first-order term that is not additive in $\mathbf q$, with a slope of 8.0 eV/nm; before the shift it was zero to rounding. Yet the worst error rises only from 0.183 to 0.202 meV on the $4^3$ grid, and from 0.039 to 0.042 meV on the $6^3$ grid. The shift also changes $Z$ and $\varepsilon$, so the increase cannot be assigned to quadrupoles alone. Even the sign of the change depends on the points: on the denser mesh the worst error falls, from 0.36 to 0.29 meV on the $4^3$ grid and from 0.096 to 0.075 meV on the $6^3$ grid. For this crystal the loss of the inversion centres changes the worst error in meV little, but that measure does not see the long acoustic waves. On the $4^3$ grid, over five directions, the worst relative error in the acoustic $\omega^2$ stays near 10 % between $|\mathbf q|=0.1$ and $0.02$ nm⁻¹ with inversion centres, and grows from 14 % to about 100 % without them.

## Choosing the inputs

**Use the whole dielectric tensor.** Replacing it by its mean, 4.13, puts the highest mode at 0.05 of a reciprocal vector at 17.47 instead of 17.04 meV along $x$, and at 16.57 instead of 17.67 meV along $z$. The errors have opposite signs, because the mean is too small for one axis and too large for the other.

**Take $Z$ and $\varepsilon$ from the same level of theory as the forces.** The grid values already contain that theory's response. A different $\varepsilon$ leaves a jump in the remainder, while the grid points keep their old values. With $Z$ and the zero-field matrix held fixed, a 10 % larger $\varepsilon$ lowers the highest $\Gamma$ mode along $x$ from 17.09 to 16.76 meV, or 1.9 %.

**Use this kernel for bulk insulators.** For an isolated layer, integrating over the normal wave vector gives $\int dK_z\,(4\pi)/[2\pi(q^2+K_z^2)]=2\pi/q$. Multiplied by two factors of $q$, this vanishes as $q\to0$. The jump is absent, and a two-dimensional kernel is needed.

Free carriers modify the dipole field at small $q$. At $10^{17}$ cm⁻³ and 300 K, non-degenerate carriers with the mean $\varepsilon$ have a Debye length of 7.7 nm. If they followed the ions statically, the field would be screened below about 0.13 nm⁻¹, far inside the first point of the $4^3$ grid along $x$, at 3.9 nm⁻¹. Static screening requires $qv\gg\omega$, where $v$ is the thermal speed of the carriers. For the 17 meV mode this fails throughout that range if the carrier mass is 0.1 electron masses or more. The frequency-dependent response of the carriers is then needed, and it can couple plasmons to the polar phonon. Retardation noticeably changes the transverse polar modes only up to wave vectors a few times $\omega/c\approx9\times10^{-5}$ nm⁻¹.

The heavy ions, moderate $\varepsilon$ and phonon energies near 10 meV place the model roughly in the regime of CsPbI₃, but it is not that compound. The perovskite has five ions per formula unit, a larger Born charge on lead, and much weaker dielectric anisotropy. The assumption most clearly broken there is harmonicity. In the model at 300 K, a coarse sum over wave vectors gives the anion an rms displacement of 4.3 % of the neighbour distance; finer meshes raise this to about 4.5 %. That ratio does not give a frequency shift. In cubic CsPbI₃ harmonic calculations give imaginary octahedral-tilt frequencies, so wherever the cubic phase is stable, the anharmonic correction to $\omega^2$ of those modes must exceed the size of the harmonic value. A better dipole term cannot supply it.

The complete values are in the numerical output below.

## Values computed for the example and the checks

```
cell a, c = 0.40, 0.44 nm; volume = 0.0704 nm^3
ion charges = 1.000 -1.000 e; masses = 200.000 130.000 u
cation polarizability xx, zz = 0.0020, 0.0020 nm^3
anion polarizability xx, zz = 0.0070, 0.0050 nm^3
springs along, across bond = 100, 40 eV/nm^2
e^2/(4 pi eps0) = 1.439965 eV nm
Born charge of cation xx, zz = 2.0485, 1.8821 e
eps xx, zz, mean = 4.6551, 3.0691, 4.1264
Ewald vs direct sum, relative difference = 5.3e-06
Ewald, two splittings, relative difference = 5.8e-15
skew crystal: Gamma jump of full matrix = 270.57 eV/nm^2
skew crystal: Gamma jump of remainder = 5.0e-05 eV/nm^2
worked q = (1/8,0,0), |q| = 1.9635 1/nm, grid 4x4x4
cation-x anion-x element of C at worked q (eV/nm^2):
  dipole part = -174.008
  interpolated remainder = -331.486
  restored sum = -505.494
  direct value = -505.242
phonon energies at worked q (meV):
  direct: 2.567 2.645 3.709 12.281 12.749 16.806
  with dipole term: 2.566 2.646 3.695 12.281 12.749 16.807
  without dipole term: 2.567 2.646 4.068 12.281 12.749 14.331
phonon energies at Gamma, zero field (meV): 0.000 0.000 0.000 12.504 12.999 12.999
highest mode, q = 0.05 recip. vector along x (meV):
  direct, full eps, mean eps, no dipole: 17.041 17.041 17.467 13.254
highest mode, q = 0.05 recip. vector along z (meV):
  direct, full eps, mean eps, no dipole: 17.665 17.665 16.565 12.966
off-grid test points = 54
worst error, full eps, grid 2x2x2 = 0.6329 meV
worst error, full eps, grid 4x4x4 = 0.1825 meV
worst error, full eps, grid 6x6x6 = 0.0394 meV
worst error, mean eps, grid 4x4x4 = 1.0995 meV
worst error, no dipole term, grid 4x4x4 = 4.6984 meV
worst error, no dipole term, grid 6x6x6 = 4.3510 meV
norm of constants beyond 1 nm, total = 48.1521 eV/nm^2
norm of constants beyond 1 nm, remainder = 12.3670 eV/nm^2
anion shift for quadrupole test = 0.020 nm
non-additive slope, unshifted = 3.4e-15 eV/nm
non-additive slope, shifted = 8.006 eV/nm
worst error, shifted crystal, grid 4x4x4 = 0.2023 meV
worst error, shifted crystal, grid 6x6x6 = 0.0419 meV
highest Gamma mode along x = 17.085 meV = 4.131 THz
same with eps raised by 10 % = 16.755 meV
thermal energy at 300 K = 25.85 meV
rms displacement cation, anion = 0.0157, 0.0154 nm
nearest-neighbour distance = 0.3583 nm
anion rms / neighbour distance = 0.0429
Debye length at 1e+17 cm^-3, mean eps = 7.68 nm
inverse Debye length = 0.1302 1/nm
retardation wave number = 8.66e-05 1/nm
first coarse-grid wave number along x = 3.927 1/nm
```
